# Helium shake-up and shake-off from a sudden change of exponent: a numerical check

```python
# Result under test: if the 1s orbital of helium has exponent a = 27/16 and
# the ion He+ has nuclear charge Z = 2, sudden removal of one electron leaves
# the ion in 1s with probability S^2 = [4 a Z / (a + Z)^2]^3, so that about
# 2.1 percent of the intensity goes to shake-up (ns, n > 1) and shake-off.
# Symbols: a = exponent before ionisation, Z = exponent afterwards,
# S = overlap, P_n = probability of the ionic state ns, k = momentum of the
# shaken-off electron, p = momentum of the photoelectron.
# Atomic units inside; total energies are printed in hartree, all other
# energies in eV.
# Further parts size what the product wave function neglects, by means of a
# Hartree-Fock orbital and a correlated Hylleraas wave function.
from fractions import Fraction
from math import factorial
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import eval_genlaguerre
from pyscf import gto, scf, fci

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z = 2.0
a = 27.0 / 16.0

# Radial quadrature grid
nodes, node_weights = np.polynomial.legendre.leggauss(700)
R_MAX = 120.0
r = 0.5 * R_MAX * (nodes + 1.0)
w = 0.5 * R_MAX * node_weights * r**2


def ion_state(n):
    """Radial ns function of He+, normalised numerically."""
    f = np.exp(-Z * r / n) * eval_genlaguerre(n - 1, 1, 2 * Z * r / n)
    return f / np.sqrt(np.sum(w * f**2))


def share(f, n):
    """Probability of finding the ionic state ns in the radial function f."""
    return np.sum(w * f * ion_state(n))**2 / np.sum(w * f**2)


# ---------- Hylleraas wave functions: s^i t^(2j) u^k exp(-zeta s) ----------
# s = r1 + r2, t = r2 - r1, u = distance between the electrons
def integral(f, g, weight, zeta):
    total = 0.0
    for (i1, j1, k1), c1 in f.items():
        for (i2, j2, k2), c2 in g.items():
            for (i3, j3, k3), c3 in weight.items():
                i, j, k = i1 + i2 + i3, j1 + j2 + j3, k1 + k2 + k3
                m = i + j + k + 2
                total += (c1 * c2 * c3 * factorial(m)
                          / ((j + 1) * (j + k + 2) * (2 * zeta)**(m + 1)))
    return total


def derivatives(i, j, k, zeta):
    ds = {(i, j, k): -zeta}
    if i > 0:
        ds[(i - 1, j, k)] = float(i)
    dt = {(i, j - 1, k): float(j)} if j > 0 else {}
    du = {(i, j, k - 1): float(k)} if k > 0 else {}
    return ds, dt, du


VOLUME = {(2, 0, 1): 1.0, (0, 2, 1): -1.0}
CROSS_SU = {(1, 0, 2): 1.0, (1, 2, 0): -1.0}
CROSS_TU = {(2, 1, 0): 1.0, (0, 1, 2): -1.0}
POTENTIAL = {(1, 0, 1): -4.0 * Z, (2, 0, 0): 1.0, (0, 2, 0): -1.0}


def hylleraas(order, zeta):
    """Lowest energy, powers and coefficients for i + 2j + k <= order."""
    powers = [(i, 2 * j, k) for i in range(order + 1)
              for j in range(order // 2 + 1) for k in range(order + 1)
              if i + 2 * j + k <= order]
    size = len(powers)
    H, N = np.zeros((size, size)), np.zeros((size, size))
    grads = [derivatives(*q, zeta) for q in powers]
    for x in range(size):
        for y in range(x + 1):
            f, g = {powers[x]: 1.0}, {powers[y]: 1.0}
            fs, ft, fu = grads[x]
            gs, gt, gu = grads[y]
            value = sum(integral(d, e, VOLUME, zeta)
                        for d, e in ((fs, gs), (ft, gt), (fu, gu)))
            value += integral(fs, gu, CROSS_SU, zeta)
            value += integral(fu, gs, CROSS_SU, zeta)
            value += integral(ft, gu, CROSS_TU, zeta)
            value += integral(fu, gt, CROSS_TU, zeta)
            value += integral(f, g, POTENTIAL, zeta)
            H[x, y] = H[y, x] = value
            N[x, y] = N[y, x] = integral(f, g, VOLUME, zeta)
    scale = 1.0 / np.sqrt(np.diag(N))
    energies, vectors = eigh(H * np.outer(scale, scale),
                             N * np.outer(scale, scale))
    return energies[0], powers, vectors[:, 0] * scale


# Test: the best exponent of the product wave function, found numerically
best = minimize_scalar(lambda z: hylleraas(0, z)[0], bounds=(1.0, 2.5),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x - a) < 1e-5
E_product = best.fun
assert abs(E_product - (a**2 - 2 * Z * a + 5 * a / 8)) < 1e-9

# ---------- Overlap and main line ----------
S = 8 * (a * Z)**1.5 / (a + Z)**3
orbital = np.exp(-a * r)
orbital /= np.sqrt(np.sum(w * orbital**2))
S_quadrature = np.sum(w * orbital * ion_state(1))
assert abs(S - S_quadrature) < 1e-9
main = S**2
loss = 1 - main
assert abs(float(Fraction(3456, 3481)**3) - S_quadrature**2) < 1e-9
x_rel = (Z - a) / (Z + a)
loss_leading = 3 * x_rel**2
assert abs(loss_leading - (1 - S_quadrature**2)) < 4 * x_rel**4
assert 0.0205 < 1 - S_quadrature**2 < 0.0215


# ---------- Shake-up lines and shake-off continuum ----------
def P_bound(n):
    n = np.asarray(n, dtype=float)
    log_ratio = ((2 * n - 4) * np.log(np.abs(a - Z / n))
                 - (2 * n + 4) * np.log(a + Z / n))
    return 64 * (a * Z)**3 * (a - Z)**2 / n**3 * np.exp(log_ratio)


for n in range(1, 7):
    assert abs(P_bound(n) - share(orbital, n)) < 1e-8

N_MAX = 20000
levels = np.arange(2, N_MAX + 1)
P_levels = P_bound(levels)
tail = P_levels[-1] * N_MAX / 2          # P_n falls as 1/n^3
shake_up = P_levels.sum() + tail
shake_off = loss - shake_up


def continuum(k):
    """Shake-off probability per unit momentum k, from Coulomb s waves."""
    return (k * 64 * a**3 * Z * (a - Z)**2
            * np.exp(-4 * Z / k * np.arctan(k / a))
            / ((a**2 + k**2)**4 * (1 - np.exp(-2 * np.pi * Z / k))))


off_direct = (quad(continuum, 1e-6, 5, epsabs=1e-12)[0]
              + quad(continuum, 5, 200, epsabs=1e-12)[0])
assert abs(off_direct - shake_off) < 1e-7

# Test: centroid of the spectrum from all lines and the continuum
centroid = (Z - a)**2 / 2


def continuum_energy(k):
    return continuum(k) * (k**2 + Z**2) / 2


centroid_sum = (np.sum(P_levels * Z**2 / 2 * (1 - 1 / levels**2.0))
                + tail * Z**2 / 2
                + quad(continuum_energy, 1e-6, 5, epsabs=1e-12)[0]
                + quad(continuum_energy, 5, 400, epsabs=1e-12)[0])
assert abs(centroid_sum - centroid) < 1e-6
I_relaxed = -Z**2 / 2 - E_product
I_frozen = a**2 / 2 - Z * a - E_product
assert abs(I_frozen - I_relaxed - centroid_sum) < 1e-6

# ---------- Orbital shape: Hartree-Fock ----------
atom = gto.M(atom="He 0 0 0", basis="cc-pvqz", verbose=0)
mean_field = scf.RHF(atom)
E_hf = mean_field.kernel()
points = np.column_stack([np.zeros_like(r), np.zeros_like(r), r])
hf_orbital = atom.eval_gto("GTOval_sph", points) @ mean_field.mo_coeff[:, 0]
assert abs(4 * np.pi * np.sum(w * hf_orbital**2) - 1) < 1e-6
loss_hf = 1 - share(hf_orbital, 1)
E_fci = fci.FCI(mean_field).kernel()[0]

# ---------- Initial-state correlation: Hylleraas ----------
ZETA = 1.8


def residual_functions(order):
    """psi(0, r) and minus the angle-averaged slope in r1 at r1 = 0."""
    energy, powers, coeffs = hylleraas(order, ZETA)
    value, slope = np.zeros_like(r), np.zeros_like(r)
    for (i, j, k), c in zip(powers, coeffs):
        m = i + j + k
        value += c * r**m
        slope += c * ZETA * r**m
        if i != j:
            slope -= c * (i - j) * r**(m - 1)
    decay = np.exp(-ZETA * r)
    return energy, len(powers), value * decay, slope * decay


E_small, size_small, value_small, _ = residual_functions(3)
E_corr, size_corr, value_corr, slope_corr = residual_functions(4)
loss_small = 1 - share(value_small, 1)
loss_corr = 1 - share(value_corr, 1)
loss_slope = 1 - share(slope_corr, 1)
assert E_corr < E_small < E_hf
assert 0 < E_fci - E_corr < 0.003        # Gaussian basis is incomplete
assert abs(loss_corr - loss_small) < 0.01    # finite Hylleraas basis
assert abs(loss_corr - loss_slope) < 0.01    # cusp only nearly fulfilled
assert loss_corr > 2 * loss and loss_corr > 2 * loss_hf

# ---------- Spectrum and finite photoelectron speed ----------
photon_eV = 1487.0
I_corr_eV = (-Z**2 / 2 - E_corr) * HARTREE_EV
gap_2s_eV = Z**2 / 2 * (1 - 1 / 4) * HARTREE_EV
edge_eV = Z**2 / 2 * HARTREE_EV
kin_main = photon_eV - I_corr_eV
kin_2s = kin_main - gap_2s_eV
kin_edge = kin_main - edge_eV
p_main = np.sqrt(2 * kin_main / HARTREE_EV)
p_2s = np.sqrt(2 * kin_2s / HARTREE_EV)


def plane_wave_strength(p):
    """Momentum-form dipole intensity times density of states, 1s orbital."""
    return p**3 / (a**2 + p**2)**4


transform = quad(lambda q: q * np.exp(-a * q) * np.sin(p_main * q) / p_main,
                 0, 30, limit=800, epsabs=1e-13)[0]
assert abs(transform * (a**2 + p_main**2)**2 / (2 * a) - 1) < 1e-5
dipole_ratio = plane_wave_strength(p_2s) / plane_wave_strength(p_main)
mean_radius = np.sum(w * r * orbital**2)
assert abs(mean_radius - 1.5 / a) < 1e-9
suddenness = gap_2s_eV / HARTREE_EV * mean_radius / p_main

print(f"exponent before ionisation, minimised: {best.x:.4f} 1/bohr")
print(f"exponent after ionisation: {Z:.4f} 1/bohr")
print(f"product energy of He: {E_product:.5f} hartree")
print(f"relative exponent change x: {x_rel:.6f}")
print(f"overlap S, formula: {S:.6f}")
print(f"overlap S, quadrature: {S_quadrature:.6f}")
print(f"main-line share S^2: {100 * main:.3f} %")
print(f"shake-up plus shake-off: {100 * loss:.3f} %")
print(f"leading estimate 3x^2: {100 * loss_leading:.3f} %")
print(f"2s satellite share: {100 * P_bound(2):.3f} %")
print(f"3s satellite share: {100 * P_bound(3):.3f} %")
print(f"all shake-up: {100 * shake_up:.3f} %")
print(f"shake-off by completeness: {100 * shake_off:.3f} %")
print(f"shake-off by continuum integral: {100 * off_direct:.3f} %")
print(f"correction factor 1/S^2: {1 / main:.4f}")
print(f"relaxed ionisation energy, model: {I_relaxed * HARTREE_EV:.3f} eV")
print(f"frozen ionisation energy, model: {I_frozen * HARTREE_EV:.3f} eV")
print(f"centroid shift, formula: {centroid * HARTREE_EV:.4f} eV")
print(f"centroid shift, spectral sum: {centroid_sum * HARTREE_EV:.4f} eV")
print(f"photon energy (input): {photon_eV:.0f} eV")
print(f"ionisation energy, Hylleraas: {I_corr_eV:.3f} eV")
print(f"2s satellite distance: {gap_2s_eV:.2f} eV")
print(f"shake-off edge distance: {edge_eV:.2f} eV")
print(f"kinetic energy, main line: {kin_main:.1f} eV")
print(f"kinetic energy, 2s satellite: {kin_2s:.1f} eV")
print(f"kinetic energy, shake-off edge: {kin_edge:.1f} eV")
print(f"Hartree-Fock energy, cc-pVQZ: {E_hf:.5f} hartree")
print(f"full CI energy, cc-pVQZ: {E_fci:.5f} hartree")
print(f"loss with Hartree-Fock orbital: {100 * loss_hf:.2f} %")
print(f"Hylleraas exponent (input): {ZETA:.2f} 1/bohr")
print(f"Hylleraas energy, {size_small} terms: {E_small:.5f} hartree")
print(f"Hylleraas energy, {size_corr} terms: {E_corr:.5f} hartree")
print(f"correlated loss, {size_small} terms: {100 * loss_small:.2f} %")
print(f"correlated loss, {size_corr} terms: {100 * loss_corr:.2f} %")
print(f"correlated loss from nuclear slope: {100 * loss_slope:.2f} %")
print(f"correlated 2s satellite share: {100 * share(value_corr, 2):.2f} %")
print(f"correlated correction factor, sudden limit: {1 / (1 - loss_corr):.3f}")
print(f"photoelectron speed, main line: {p_main:.2f} atomic units")
print(f"dipole factor (momentum form), 2s over main line: {dipole_ratio:.3f}")
print(f"mean orbital radius: {mean_radius:.4f} bohr")
print(f"excitation frequency times escape time: {suddenness:.3f}")
print("every check passed")
```

Printed output:

```
exponent before ionisation, minimised: 1.6875 1/bohr
exponent after ionisation: 2.0000 1/bohr
product energy of He: -2.84766 hartree
relative exponent change x: 0.084746
overlap S, formula: 0.989247
overlap S, quadrature: 0.989247
main-line share S^2: 97.861 %
shake-up plus shake-off: 2.139 %
leading estimate 3x^2: 2.155 %
2s satellite share: 1.104 %
3s satellite share: 0.177 %
all shake-up: 1.428 %
shake-off by completeness: 0.711 %
shake-off by continuum integral: 0.711 %
correction factor 1/S^2: 1.0219
relaxed ionisation energy, model: 23.066 eV
frozen ionisation energy, model: 24.395 eV
centroid shift, formula: 1.3287 eV
centroid shift, spectral sum: 1.3287 eV
photon energy (input): 1487 eV
ionisation energy, Hylleraas: 24.591 eV
2s satellite distance: 40.82 eV
shake-off edge distance: 54.42 eV
kinetic energy, main line: 1462.4 eV
kinetic energy, 2s satellite: 1421.6 eV
kinetic energy, shake-off edge: 1408.0 eV
Hartree-Fock energy, cc-pVQZ: -2.86151 hartree
full CI energy, cc-pVQZ: -2.90241 hartree
loss with Hartree-Fock orbital: 3.22 %
Hylleraas exponent (input): 1.80 1/bohr
Hylleraas energy, 13 terms: -2.90363 hartree
Hylleraas energy, 22 terms: -2.90370 hartree
correlated loss, 13 terms: 7.16 %
correlated loss, 22 terms: 7.10 %
correlated loss from nuclear slope: 7.31 %
correlated 2s satellite share: 4.48 %
correlated correction factor, sudden limit: 1.076
photoelectron speed, main line: 10.37 atomic units
dipole factor (momentum form), 2s over main line: 1.070
mean orbital radius: 0.8889 bohr
excitation frequency times escape time: 0.129
every check passed
```
